# Polarizability of a jellium sphere and the spill-out length of sodium clusters: a program that tests the result

```python
"""Static polarizability of jellium spheres and of a sodium cluster.

Result under test: alpha/(4 pi eps0) = (R + delta)^3, where the excess over the
classical R^3 comes exactly from induced charge outside the background edge:
    (R + delta)^3 = R^3 + integral_R^inf (r^3 - R^3) g(r) dr,
    g(r) = rho1(r)/(3 eps0 E), induced charge density = rho1(r) cos(theta).
R = r_s N^(1/3) is the background radius, N the electron number, E the field.
A rigid shift of the electrons gives the lower bound R^3/(1 - N_out/N), where
N_out is the number of electrons outside R in the undisturbed ground state.
Internally all quantities are in Hartree atomic units; output is in angstrom.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from pyscf import gto, dft, lib

lib.num_threads(1)
BOHR = const.physical_constants["Bohr radius"][0] * 1e10   # angstrom
XC = "lda,vwn"
RS_ANGSTROM = 2.1
RS = RS_ANGSTROM / BOHR

# number of filled radial levels for l = 0, 1, 2, ...
SHELLS = {8: [1, 1], 20: [2, 1, 1], 40: [2, 2, 1, 1],
          58: [2, 2, 1, 1, 1], 92: [3, 2, 2, 1, 1, 1]}


def xc_derivatives(density):
    """LDA exchange-correlation potential and its density derivative."""
    out = dft.libxc.eval_xc(XC, np.maximum(density, 1e-14), spin=0, deriv=2)
    return np.asarray(out[1][0]).ravel(), np.asarray(out[2][0]).ravel()


def hamiltonian_bands(r, h, potential, l):
    diagonal = 1 / h**2 + l * (l + 1) / (2 * r**2) + potential
    return diagonal, np.full(len(r) - 1, -0.5 / h**2)


def radial_levels(r, h, potential, l, count):
    diagonal, off = hamiltonian_bands(r, h, potential, l)
    energy, vector = eigh_tridiagonal(diagonal, off, select="i",
                                      select_range=(0, count - 1))
    return energy, vector / np.sqrt(h)


def ground_state(n_el, filling):
    """Self-consistent Kohn-Sham ground state with Anderson mixing."""
    radius = RS * n_el ** (1 / 3)
    h = radius / round(radius / 0.1)
    r = h * np.arange(1, int((radius + 16) / h) + 1)
    coulomb = 4 * np.pi * h * r[None, :]**2 / np.maximum.outer(r, r)
    background = np.where(r < radius,
                          -n_el * (3 * radius**2 - r**2) / (2 * radius**3),
                          -n_el / r)
    v = -0.22 / (1 + np.exp((r - radius) / 1.0))
    v_history, res_history = [], []
    for _ in range(200):
        density = np.zeros_like(r)
        orbitals = []
        for l, count in enumerate(filling):
            energy, u = radial_levels(r, h, v, l, count)
            for k in range(count):
                orbitals.append((l, energy[k], u[:, k]))
                density += 2 * (2*l + 1) * u[:, k]**2 / (4 * np.pi * r**2)
        residual = background + coulomb @ density + xc_derivatives(density)[0] - v
        if np.max(np.abs(residual)) < 1e-8:
            break
        v_history.append(v.copy())
        res_history.append(residual.copy())
        v_history, res_history = v_history[-7:], res_history[-7:]
        v_next = v + 0.2 * residual
        if len(v_history) > 1:
            dv = np.diff(np.array(v_history), axis=0).T
            dres = np.diff(np.array(res_history), axis=0).T
            c = np.linalg.lstsq(dres, residual, rcond=1e-10)[0]
            v_next = v_next - (dv + 0.2 * dres) @ c
        v = v_next
    assert np.max(np.abs(residual)) < 1e-8, "ground state not converged"
    # The assumed filling must be the true lowest-energy filling.
    highest = max(item[1] for item in orbitals)
    for l in range(len(filling) + 2):
        count = filling[l] if l < len(filling) else 0
        first_empty = radial_levels(r, h, v, l, count + 1)[0][count]
        assert first_empty > highest, "shell filling is not the ground state"
    return radius, h, r, v, density, orbitals


def dipole_response_matrix(r, h, v, orbitals):
    """Independent-electron map: v1(r) cos(theta) -> n1(r) cos(theta)."""
    chi = np.zeros((len(r), len(r)))
    for l, energy, u in orbitals:
        for l_new, weight in ((l + 1, l + 1), (l - 1, l)):
            if weight == 0:
                continue
            diagonal, off = hamiltonian_bands(r, h, v, l_new)
            matrix = np.diag(diagonal - energy) + np.diag(off, 1) + np.diag(off, -1)
            chi -= weight * u[:, None] * np.linalg.inv(matrix) * u[None, :]
    return chi / (np.pi * r[:, None]**2)


def analyse_sphere(n_el, filling):
    radius, h, r, v, density, orbitals = ground_state(n_el, filling)
    edge = round(radius / h) - 1
    chi = dipole_response_matrix(r, h, v, orbitals)

    # A shifted Kohn-Sham potential must produce the shifted density.
    slope_n = np.gradient(density, h, edge_order=2)
    slope_v = np.gradient(v, h, edge_order=2)
    shift_error = np.max(np.abs(chi @ slope_v - slope_n)) / np.max(np.abs(slope_n))
    assert shift_error < 0.01, ("translation", n_el, shift_error)

    small, large = np.minimum.outer(r, r), np.maximum.outer(r, r)
    coulomb = 4 * np.pi / 3 * h * small / large**2 * r[None, :]**2
    kernel = coulomb + np.diag(xc_derivatives(density)[1])
    n1 = np.linalg.solve(np.eye(len(r)) - chi @ kernel, chi @ r)
    g = -4 * np.pi / 3 * n1
    alpha = h * np.sum(g * r**3)

    outside = np.where(np.arange(len(r)) > edge, h, 0.0)
    outside[edge] = h / 2
    alpha_from_outside = radius**3 + np.sum(outside * g * (r**3 - radius**3))
    edge_potential = (r + coulomb @ n1)[edge] / radius
    # Grid spacing 0.1 bohr: second-order errors of order 1e-3 are expected.
    assert abs(edge_potential) < 0.005, ("edge potential", n_el, edge_potential)
    assert abs(alpha_from_outside / alpha - 1) < 0.005, ("outside charge", n_el)

    spilled = np.sum(outside * 4 * np.pi * r**2 * density) / n_el
    alpha_rigid = radius**3 / (1 - spilled)
    assert alpha > alpha_rigid > radius**3, ("rigid-shift bound", n_el)
    m1 = np.sum(outside * g * (r - radius))
    m2 = np.sum(outside * g * (r - radius)**2)
    return dict(R=radius, alpha=alpha, delta=alpha**(1/3) - radius,
                spilled=spilled, delta_rigid=alpha_rigid**(1/3) - radius,
                m1=m1, m2=m2, edge=edge_potential, shift=shift_error,
                alpha_out=alpha_from_outside, centre=1 - h * np.sum(g))


def sodium_octamer(edge_length):
    """Tetracapped tetrahedron with all 18 nearest-neighbour edges equal."""
    a = edge_length / (2 * np.sqrt(2))
    corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
    positions = np.vstack([a * corners, -5 * a / 3 * corners])
    mol = gto.M(atom=[("Na", tuple(x)) for x in positions], unit="Angstrom",
                basis="lanl2dz", ecp="lanl2dz", verbose=0)
    assert mol.nelectron == 8
    mf = dft.RKS(mol)
    mf.xc = XC
    mf.grids.level = 1
    mf.conv_tol = 1e-9
    energy = mf.kernel()
    assert mf.converged
    return energy, mf, mol


# ---- jellium spheres ----
results = {n: analyse_sphere(n, filling) for n, filling in SHELLS.items()}
sizes = list(results)
deltas = np.array([results[n]["delta"] for n in sizes])
mean_delta = deltas.mean()
single_delta_error = max(abs((q["R"] + mean_delta)**3 / q["alpha"] - 1)
                         for q in results.values())
classical_errors = [1 - q["R"]**3 / q["alpha"] for q in results.values()]
assert single_delta_error < 0.10
assert single_delta_error < min(classical_errors)
big = results[92]
delta_series = big["m1"] + (big["m2"] - big["m1"]**2) / big["R"]
assert abs(delta_series - big["delta"]) < 0.05

# ---- cluster of real sodium atoms ----
step = 0.3
lengths = [3.1, 3.4, 3.7]
energies = [sodium_octamer(x)[0] for x in lengths]
while np.argmin(energies) != 1:
    if np.argmin(energies) == 0:
        lengths = [lengths[0] - step] + lengths[:2]
        energies = [sodium_octamer(lengths[0])[0]] + energies[:2]
    else:
        lengths = lengths[1:] + [lengths[2] + step]
        energies = energies[1:] + [sodium_octamer(lengths[2])[0]]
    assert 2.4 < lengths[1] < 4.6
curvature = energies[0] - 2 * energies[1] + energies[2]
best_length = lengths[1] + step * (energies[0] - energies[2]) / (2 * curvature)
energy0, mf, mol = sodium_octamer(best_length)
assert energy0 < min(energies) + 1e-4

field = 0.001
core_h = mf.get_hcore()
z_matrix = mol.intor("int1e_r")[2]
dm0 = mf.make_rdm1()
field_energy, field_dipole = [], []
for sign in (1, -1):
    h_field = core_h + sign * field * z_matrix
    mf.get_hcore = lambda *args, matrix=h_field: matrix
    field_energy.append(mf.kernel(dm0))
    assert mf.converged
    field_dipole.append(-np.sum(mf.make_rdm1() * z_matrix))
alpha_na8 = (field_dipole[0] - field_dipole[1]) / (2 * field)
alpha_na8_energy = (2 * energy0 - sum(field_energy)) / field**2
assert abs(alpha_na8_energy / alpha_na8 - 1) < 0.01
R8 = results[8]["R"]
delta_na8 = alpha_na8**(1/3) - R8
assert delta_na8 > 0

# ---- output ----
A3 = BOHR**3
print(f"r_s = {RS_ANGSTROM:.2f} angstrom; functional: LDA (Slater + VWN)")
for n, q in results.items():
    print(f"N={n}: R = {q['R']*BOHR:.3f} angstrom, R^3 = {q['R']**3*A3:.1f} angstrom^3")
    print(f"  alpha/(4 pi eps0) = {q['alpha']*A3:.1f} angstrom^3,"
          f" ratio to R^3 = {q['alpha']/q['R']**3:.3f}")
    print(f"  same from outside charge = {q['alpha_out']*A3:.1f} angstrom^3")
    print(f"  delta = {q['delta']*BOHR:.3f} angstrom,"
          f" rigid-shift bound = {q['delta_rigid']*BOHR:.3f} angstrom")
    print(f"  spilled fraction N_out/N = {q['spilled']:.4f},"
          f" outside moment m1 = {q['m1']*BOHR:.3f} angstrom")
    print(f"  potential at edge/(E R) = {q['edge']:.1e},"
          f" field at centre/E = {q['centre']:.3f}")
print(f"largest error of translation test = "
      f"{max(q['shift'] for q in results.values()):.1e} (relative)")
print(f"N=92: delta from m1 and m2 = {delta_series*BOHR:.3f} angstrom")
print(f"mean jellium delta = {mean_delta*BOHR:.3f} angstrom = {mean_delta:.2f} bohr")
print(f"range of delta = {deltas.min()*BOHR:.3f} to {deltas.max()*BOHR:.3f} angstrom")
print(f"largest error of alpha with mean delta = {100*single_delta_error:.1f} percent")
print(f"error of classical R^3 = {100*min(classical_errors):.1f}"
      f" to {100*max(classical_errors):.1f} percent")
R_large = 50.0
print(f"R = {R_large:.0f} angstrom: enhancement over R^3 = "
      f"{100*((1 + mean_delta*BOHR/R_large)**3 - 1):.2f} percent")
print(f"Na8 (LDA, LANL2DZ): edge length = {best_length:.2f} angstrom")
print(f"Na8: alpha/(4 pi eps0) = {alpha_na8*A3:.1f} angstrom^3 (dipole)")
print(f"Na8: alpha/(4 pi eps0) = {alpha_na8_energy*A3:.1f} angstrom^3 (energy)")
alpha_si = 4 * np.pi * const.epsilon_0 * alpha_na8 * A3 * 1e-30
print(f"Na8: alpha = {alpha_si:.3e} C m^2/V")
print(f"Na8: ratio to R^3 = {alpha_na8/R8**3:.3f}")
print(f"Na8: delta = {delta_na8*BOHR:.3f} angstrom = {delta_na8:.2f} bohr")
shifted_R = (RS_ANGSTROM - 0.05) * 8**(1/3)
print(f"Na8: delta if r_s is 0.05 angstrom smaller = "
      f"{alpha_na8**(1/3)*BOHR - shifted_R:.3f} angstrom")
print("all tests passed")
```

It prints:

```
r_s = 2.10 angstrom; functional: LDA (Slater + VWN)
N=8: R = 4.200 angstrom, R^3 = 74.1 angstrom^3
  alpha/(4 pi eps0) = 106.5 angstrom^3, ratio to R^3 = 1.438
  same from outside charge = 106.5 angstrom^3
  delta = 0.541 angstrom, rigid-shift bound = 0.303 angstrom
  spilled fraction N_out/N = 0.1884, outside moment m1 = 0.442 angstrom
  potential at edge/(E R) = -8.0e-05, field at centre/E = 0.607
N=20: R = 5.700 angstrom, R^3 = 185.2 angstrom^3
  alpha/(4 pi eps0) = 253.2 angstrom^3, ratio to R^3 = 1.367
  same from outside charge = 253.2 angstrom^3
  delta = 0.626 angstrom, rigid-shift bound = 0.312 angstrom
  spilled fraction N_out/N = 0.1478, outside moment m1 = 0.538 angstrom
  potential at edge/(E R) = -5.1e-05, field at centre/E = -0.769
N=40: R = 7.182 angstrom, R^3 = 370.4 angstrom^3
  alpha/(4 pi eps0) = 490.7 angstrom^3, ratio to R^3 = 1.325
  same from outside charge = 490.7 angstrom^3
  delta = 0.705 angstrom, rigid-shift bound = 0.323 angstrom
  spilled fraction N_out/N = 0.1237, outside moment m1 = 0.624 angstrom
  potential at edge/(E R) = -3.7e-05, field at centre/E = 0.545
N=58: R = 8.129 angstrom, R^3 = 537.1 angstrom^3
  alpha/(4 pi eps0) = 656.3 angstrom^3, ratio to R^3 = 1.222
  same from outside charge = 656.3 angstrom^3
  delta = 0.562 angstrom, rigid-shift bound = 0.284 angstrom
  spilled fraction N_out/N = 0.0980, outside moment m1 = 0.502 angstrom
  potential at edge/(E R) = -4.2e-05, field at centre/E = 0.344
N=92: R = 9.480 angstrom, R^3 = 852.0 angstrom^3
  alpha/(4 pi eps0) = 1020.0 angstrom^3, ratio to R^3 = 1.197
  same from outside charge = 1019.9 angstrom^3
  delta = 0.586 angstrom, rigid-shift bound = 0.288 angstrom
  spilled fraction N_out/N = 0.0858, outside moment m1 = 0.532 angstrom
  potential at edge/(E R) = -3.5e-05, field at centre/E = -0.426
largest error of translation test = 7.5e-04 (relative)
N=92: delta from m1 and m2 = 0.587 angstrom
mean jellium delta = 0.604 angstrom = 1.14 bohr
range of delta = 0.541 to 0.705 angstrom
largest error of alpha with mean delta = 4.1 percent
error of classical R^3 = 16.5 to 30.5 percent
R = 50 angstrom: enhancement over R^3 = 3.67 percent
Na8 (LDA, LANL2DZ): edge length = 3.72 angstrom
Na8: alpha/(4 pi eps0) = 151.2 angstrom^3 (dipole)
Na8: alpha/(4 pi eps0) = 151.2 angstrom^3 (energy)
Na8: alpha = 1.682e-38 C m^2/V
Na8: ratio to R^3 = 2.041
Na8: delta = 1.128 angstrom = 2.13 bohr
Na8: delta if r_s is 0.05 angstrom smaller = 1.228 angstrom
all tests passed
```
